# Choosing vertices, time step and normals for an electromigrating void contour

## Definitions and conventions

A void passes through a thin conducting film, and its cross-section in the film plane is followed as a closed contour. The far field $E>0$ points along $+x$. The contour runs counterclockwise with arc length $s$; the normal $\mathbf n$ points from the void into the metal; the curvature $\kappa$ is positive for a circle. Atoms have volume $\Omega$ and effective charge $Z^*<0$, so the electron wind pushes them along $-x$. They move in a surface layer of thickness $\delta$ with diffusivity $D_s$, and the surface energy is $\gamma$.

The model assumes an insulating void, an unbounded film, isotropic $D_s$ and $\gamma$, and no exchange of atoms with the bulk. Electronic-structure calculations can supply $\gamma$, $Z^*$ and the diffusion barrier. The contour calculation then adds three numerical settings: the number of vertices $N$, the time step $\tau$, and the contour on which the normals are evaluated. The analysis below shows what each one controls.

## The equation of motion

If the contour advances into the metal by $\eta(s)$, its length changes by $\oint\kappa\eta\,ds$. Adding an atom to the metal shrinks the void by $\Omega$, so a surface atom has chemical potential $\mu=-\Omega\gamma\kappa$. With $E_s=-\partial_s\phi$, the electrical force on it along the surface is $Z^*eE_s=|Z^*|e\,\partial_s\phi$. The atom flux is therefore

$$J=\frac{D_s\delta}{\Omega kT}\,\partial_s\left(\Omega\gamma\kappa+|Z^*|e\phi\right).$$

Atoms accumulate at the rate $-\partial_sJ$ and thicken the metal towards $-\mathbf n$, so the normal velocity is $v_n=+\Omega\,\partial_sJ$.

Measure length in $a$ (the void radius), potential in $Ea$ and time in $t_0=a^4kT/(D_s\delta\Omega\gamma)$. Then

$$v_n=\partial_{ss}(\kappa+\chi\Phi),\qquad \chi=\frac{|Z^*|eEa^2}{\Omega\gamma},$$

where $\Phi$ is the surface potential. The right side is a derivative around a closed curve, so $dA/dt=\oint v_n\,ds=0$: the void area is constant.

## The current as a boundary integral

Let $G=-\ln r/(2\pi)$, so $\nabla^2G$ is minus a delta function. The disturbance $u=\phi+x$ decays at infinity. Green's identity over the metal, whose outward normal at the void is $-\mathbf n$, gives for a point in the metal

$$u=\oint(u\,\partial_nG-G\,\partial_nu)\,ds.$$

The undisturbed potential $-x$ is harmonic inside the void, so the same integral of $-x$ vanishes. Adding the two and using $\partial_n\phi=0$ leaves $\phi=-x+\oint\phi\,\partial_nG\,ds$.

Now let the point approach the contour. For unit density, $\oint\partial_nG\,ds$ is $0$ outside and $-\tfrac12$ on a smooth contour, since half of the flux of $G$ crosses it. The limit from the metal thus exceeds the principal value by $\tfrac12\Phi$, and

$$\tfrac12\Phi=-x+\mathrm{PV}\!\oint\Phi\,\partial_nG\,ds.$$

**Circle.** For two points on the unit circle, $(\mathbf y-\mathbf x)\cdot\mathbf y=\tfrac12|\mathbf y-\mathbf x|^2$, so $\partial_nG=-1/(4\pi)$ is constant. Averaging the equation gives $\tfrac12\bar\Phi=-\tfrac12\bar\Phi$, so the mean is zero, the integral vanishes and $\Phi=-2\cos\theta$. Since $\kappa$ is constant, $v_n=2\chi\cos\theta$, which is rigid translation along $+x$ at speed $2\chi$. Multiplying by $a/t_0$,

$$V=\frac{2D_s\delta|Z^*|eE}{kTa}.$$

The void moves against the electron wind, and a smaller void moves faster.

**Ellipse.** Let the semi-axes be $p$ along the field and $q<p$. With $x=c\cosh\eta\cos\vartheta$, $y=c\sinh\eta\sin\vartheta$, the function $\phi=-x-Be^{-\eta}\cos\vartheta$ is harmonic. Zero normal current at the surface requires $Be^{-\eta}=c\sinh\eta=q$ there. Hence $\Phi=-(p+q)\cos\vartheta=-(1+q/p)x$, which serves as a reference for a non-circular contour.

## The discrete step

Write $z_j$ for the vertices. Define the vertex normal $\mathbf w_j$ as half the chord $z_{j+1}-z_{j-1}$ turned clockwise by a right angle; it carries the local length. The integral becomes a matrix

$$K_{ij}=-\frac{(z_j-z_i)\cdot\mathbf w_j}{2\pi|z_j-z_i|^2}\quad(i\ne j),\qquad K_{ii}=-\tfrac12-\sum_{j\ne i}K_{ij},$$

and $(\tfrac12-K)\Phi=-x$. The row sums of $-\tfrac12$ ensure that shifting the contour only adds a constant to $\Phi$. For $p/q=1.5$ and $pq=1$, the largest error of $\Phi$ is $2.46\times10^{-3}$ at $N=64$ and $6.15\times10^{-4}$ at $N=128$, in units of $Ea$. It falls fourfold when $N$ doubles.

With old edge lengths $\ell_j=|z_{j+1}-z_j|$, let

$$(Sf)_j=\frac{f_j-f_{j+1}}{\ell_j}+\frac{f_j-f_{j-1}}{\ell_{j-1}},$$

which is $-\partial_{ss}f$ integrated over the share of vertex $j$. The displacements $\mathbf D_j$ and new curvatures $\kappa_j$ solve

$$\mathbf w_j\cdot\mathbf D_j+\tau(S\kappa)_j=-\tau\chi(S\Phi)_j,\qquad \kappa_j\mathbf w_j=(S(z+D))_j.$$

The second equation is $\kappa\mathbf n=-\partial_{ss}z$; its tangential part fixes the vertex spacing. Curvature is implicit, while $\Phi$ comes from the old contour.

## Setting 1: which normals

The polygon area is $A(z)=\tfrac12\sum_j(x_jy_{j+1}-x_{j+1}y_j)$. Its gradient, $\tfrac12(y_{j+1}-y_{j-1},\,x_{j-1}-x_{j+1})$, is $\mathbf w_j$. Because $A$ is quadratic,

$$A(z+D)-A(z)=\sum_j\mathbf w_j(z+\tfrac12D)\cdot\mathbf D_j=\sum_j\mathbf w_j(z)\cdot\mathbf D_j+A(D).$$

Summing the first step equation over $j$ removes every term with $S$, whose columns sum to zero. So $\sum_j\mathbf w_j\cdot\mathbf D_j=0$ for whichever normals were used. With midpoint normals this sum is the area change, and area is conserved. With normals frozen at the old contour, the change is $A(D)$. Where $D$ is proportional to $\tau$, that is of order $\tau^2$ per step and $\tau$ at a fixed end time. Rigid translation contributes nothing to $A(D)$; the change comes from vertices moving relative to each other, as when the shape relaxes, and it can have either sign.

Midpoint normals depend on the unknown $D$, so the linear system is solved repeatedly until $D$ settles.

## Setting 2: the time step

**Stability.** Set $\chi=0$, multiply the first equation by $\kappa_j$ and sum:

$$\sum_j\mathbf D_j\cdot(S(z+D))_j=-\tau\sum_j\kappa_j(S\kappa)_j\le0.$$

The left side is a sum over edges of $\mathbf b\cdot(\mathbf b-\mathbf a)/|\mathbf a|$, with $\mathbf a$ the old and $\mathbf b$ the new edge. Since $\mathbf a\cdot\mathbf b\le|\mathbf a||\mathbf b|$, each term is at least

$$\frac{|\mathbf b|(|\mathbf b|-|\mathbf a|)}{|\mathbf a|}=|\mathbf b|-|\mathbf a|+\frac{(|\mathbf b|-|\mathbf a|)^2}{|\mathbf a|}\ge|\mathbf b|-|\mathbf a|.$$

So without current the perimeter cannot grow, whatever $\tau$ is. The proof doesn't cover the current term, which is explicit and can limit the step at large $\chi$. At $\chi=50$ (a radius of about 1 µm at the field used below) and $N=64$, a tiny disturbance of a circle grows with $\tau=0.002$, although the linear equations below make it decay; with $\tau=0.0002$, modes 2 to 5 agree with them to within 6% at $t=0.04$.

Stability is not accuracy. The contour $r=1+0.3\cos3\theta$ with $N=64$ and frozen normals starts with perimeter 7.414. Five steps of $\tau=0.001$, $0.1$ and $1$ bring it to 7.042, 6.226 and 6.071. A perimeter $P$ encloses at most $P^2/4\pi$, which is 3.08 and 2.93 in the last two cases. The starting polygon has area 3.27, so at least about 6% and 10% of the area has been lost.

An explicit scheme has a hard limit. Let $h=2\pi/N$ and displace the vertices of a regular polygon radially by $\epsilon(-1)^j$. For small $h$, $S$ multiplies this pattern by $4/h$. Dividing by the vertex length $h$ gives a curvature change $4\epsilon(-1)^j/h^2$, and a second application gives the velocity $-16\epsilon(-1)^j/h^4$. Each step multiplies the pattern by $1-16\tau/h^4$, so $\tau<h^4/8$ is needed. At $N=64$ the limit is $1.16\times10^{-5}$. After 60 explicit steps the pattern was multiplied by $2.6\times10^{-6}$ at 0.9 of the limit and by $8.7\times10^4$ at 1.1.

**Accuracy.** The step must resolve the relaxation of shape. Take $r=1+\rho(\theta,t)$ with small $\rho=\sum_ma_m\cos m\theta$, in a frame moving at $2\chi$. The field around the circle is $\phi_0=-(r+1/r)\cos\theta$. At $r=1$, zero normal current on the displaced contour requires of the correction $\phi_1$

$$\partial_r\phi_1=-\rho\,\partial_r^2\phi_0+\rho'\partial_\theta\phi_0=2\rho\cos\theta+2\rho'\sin\theta=2(\rho\sin\theta)'.$$

Write $\rho\sin\theta=\sum_mg_m\sin m\theta$. Decaying harmonics $r^{-m}\cos m\theta$ have radial derivative $-m$ times themselves at $r=1$, so there $\phi_1=-2\sum_mg_m\cos m\theta$. As $\partial_r\phi_0=0$ at $r=1$, the surface potential is $\Phi=-2\cos\theta+\phi_1$.

To first order $\partial_s=(1-\rho)\partial_\theta$, so $\Phi_{ss}$ changes by $\phi_1''-2\rho\cos\theta-2(\rho\sin\theta)'$. The moving frame subtracts $2\chi\,\mathbf n\cdot\hat{\mathbf x}$, whose first-order part is $2\chi\rho'\sin\theta$. The current terms add to

$$\chi\left[\phi_1''-4(\rho\sin\theta)'\right]=\chi\sum_m2m(m-2)g_m\cos m\theta.$$

From $\cos k\theta\sin\theta=\tfrac12[\sin(k+1)\theta-\sin(k-1)\theta]$, $g_m=\tfrac12(a_{m-1}-a_{m+1})$ for $m\ge2$. The curvature $1-\rho-\rho''$ contributes $-\rho''-\rho''''$. Hence, for $m\ge2$,

$$\dot a_m=-m^2(m^2-1)a_m+\chi m(m-2)(a_{m-1}-a_{m+1}).$$

For $m=2$ the current drops out: $\dot a_2=-12a_2$ at any $\chi$. For $m\ge3$ the couplings between neighbours have opposite signs. Rescaling the amplitudes makes them antisymmetric, so they cannot add to the sum of squares, and in any finite truncation these modes, without the drive from $a_2$, decay at rates of at least 72. The part driven by $a_2$ follows its slower decay, at rate 12. Sine modes obey the same equations: for $\rho=\sum_mb_m\sin m\theta$, $\rho\sin\theta=\sum_mg_m\cos m\theta$ with $g_m=\tfrac12(b_{m+1}-b_{m-1})$ for $m\ge2$, the surface correction is $\phi_1=2\sum_mg_m\sin m\theta$, and the current terms become $-\chi\sum_m2m(m-2)g_m\sin m\theta$. The circle is therefore linearly stable; large distortions are not covered.

A small-amplitude run with $\chi=6$, $N=96$, $\tau=2.5\times10^{-4}$ agrees. At $t=0.05$, modes 2, 3 and 4 are 0.550, 0.150 and 0.031 of the initial $a_2$; the linear equations give 0.549, 0.149 and 0.030.

The step is not exactly backward Euler, because the new curvature is computed with old edge lengths and midpoint normals. Set $\chi=0$, take many vertices, and let a step move them by $d\cos2\theta$ outward and $e\sin2\theta$ along the contour. To first order, the tangential part of the second step equation gives $e=-\tfrac23d$. The radial part gives the new curvature amplitude $3a_2+\tfrac92d+3e=3a_2+\tfrac52d$. The first step equation is then $d=-4\tau(3a_2+\tfrac52d)$, so each step multiplies $a_2$ by $(1-2\tau)/(1+10\tau)$ instead of $e^{-12\tau}$. The numerical rate is about $12(1-4\tau)$, too slow by 0.8% at $\tau=0.002$. If mode $m$ matters, $m^2(m^2-1)\tau$ should be small.

## Setting 3: the number of vertices

A regular polygon of unit circumradius has $\ell=2\sin(h/2)$ and $\mathbf w_j=\sin h\,\hat{\mathbf r}_j$. The off-diagonal elements of $K$ all equal $-\sin h/(4\pi)$. On a vector of zero sum, $K$ therefore acts as the number $-\tfrac12+N\sin h/(4\pi)=-\tfrac12+\sin h/(2h)$. So

$$\Phi_j=-P\cos\theta_j,\qquad P=\frac1{1-\sin h/(2h)}.$$

Then $(S\Phi)_j=-P\cos\theta_j\,(2-2\cos h)/\ell=-2P\sin(h/2)\cos\theta_j$. Try a uniform displacement $\tau V_h\hat{\mathbf x}$ with constant $\kappa$. The second step equation holds because $Sz$ is radial, and the first becomes $V_h\sin h=2\chi P\sin(h/2)$. With $\sin h=2\sin(h/2)\cos(h/2)$,

$$V_h=\frac{\chi P}{\cos(h/2)}=2\chi\left(1-\frac{h^2}{6}+\dots\right)\left(1+\frac{h^2}{8}+\dots\right)=2\chi\left(1-\frac{h^2}{24}+\dots\right).$$

The step size does not enter. Twenty steps of $\tau=0.01$ at $N=16$, 32 and 64 reproduced $V_h$ to within $10^{-8}$. The deficits from $2\chi$ were 0.58%, 0.16% and 0.040%. For a relative drift error $\varepsilon$ on a near-circular void, $N\approx1.3/\sqrt\varepsilon$ suffices.

## A void in a wide copper line

The inputs are rough typical values for an accelerated test: 573 K ($kT=0.0494$ eV), 3 MA/cm², 4 µΩ cm, $Z^*=-5$, $\gamma=1.7$ J/m² $=10.6$ eV/nm², $\Omega=0.0118$ nm³ and $\delta=0.228$ nm. A prefactor of 0.1 cm²/s and a barrier of 0.9 eV give $D_s=1.21\times10^{-9}$ cm²/s. The void radius is 200 nm, in a line 3 µm wide and 300 nm thick.

The field is 12 V/cm and the force $6.0\times10^{-6}$ eV/nm, so

$$\chi=\frac{6.0\times10^{-6}\times200^2}{0.0118\times10.6}=1.92,$$

$$V=\frac{2\,(1.21\times10^5)(0.228)(6.0\times10^{-6})}{0.0494\times200}=0.0336\ \text{nm/s}=121\ \text{nm/h}.$$

The time unit is $t_0=6.34$ h, so mode 2 relaxes in $t_0/12$, about half an hour.

The run starts from an ellipse of aspect ratio 1.5, elongated along the field, with $N=64$ and $\tau=0.002$ (46 s).

| $t/t_0$ | speed | aspect ratio |
|---|---|---|
| 0.002 | 4.248 | 1.485 |
| 0.1 | 3.951 | 1.138 |
| 0.2 | 3.870 | 1.040 |
| 1.0 | 3.832 | 1.000 |

For a slight ellipse $a_2\approx(\text{aspect}-1)/(\text{aspect}+1)$, which is 0.0644 at $t=0.1$ and 0.0197 at $t=0.2$ (from the less rounded aspect ratios 1.1377 and 1.0402). The ratio 0.306 is close to $[(1-2\tau)/(1+10\tau)]^{50}=0.304$, the decay expected of the midpoint step at small amplitude.

The final speed is 0.99963 of $2\chi$, close to the polygon deficit. Midpoint normals kept the area to $4\times10^{-14}$ of its initial value; with $N$ and $\tau$ unchanged, frozen normals lost $4.1\times10^{-4}$. The distance travelled by $t=0.1$ was 0.405468, 0.405576 and 0.405630 for $\tau=0.004$, 0.002 and 0.001. The differences halve, as for a first-order scheme, and extrapolation puts the time-step error at $\tau=0.002$ near 0.03%. The error from the finite number of vertices is separate and of similar size.

**Side walls.** Insulating walls a distance $W$ apart, with the void centred, act as image voids at spacing $W$. A circle in local field $E_l$ adds the potential $-E_la^2x/r^2$, hence a field $E_la^2/(nW)^2$ at its $n$th neighbour. Summing both sides, $E_l=E+E_l\pi^2a^2/(3W^2)$. To this dipole order the drift rises by the factor $1/[1-\pi^2a^2/(3W^2)]=1.0148$; the boundary integral with periodic images gives the same to four decimals.

**Comparison with real lines.** This line is much wider than the narrow signal lines of advanced chips, where the unbounded-film assumption fails. The least certain input is $D_s$: a barrier difference of 0.05 eV between facets changes it by a factor of 2.75, so the drift speed is an order-of-magnitude estimate. If the heat flows straight down through 1 µm of oxide (1.2 W/(m K)), Joule heating is about 9 K and raises $D_s$ by 33%; sideways spreading in the oxide lowers both figures. Suppose the void fully blocked the flux along an interface with an assumed barrier of 1.0 eV. Its area would grow by about 21% per radius travelled if it gathered the flux of the whole line width, and by about 3% if it gathered only the flux across its own diameter. Constant area is therefore itself approximate. Elastic energy at 100 MPa is about 1% of surface energy, and a mean free path of roughly 20 nm is a tenth of the radius.

## Guidance

- Use midpoint normals when area matters, as in void-growth studies; frozen normals need a check that the loss is small beside the growth sought.
- Choose $\tau$ from the shape modes to be resolved. At large $\chi$ the explicit current term can demand a smaller step, so repeat the run with a reduced $\tau$. In seconds, the same scaled step grows as $a^4$.
- Choose $N$ from $h^2/24$ for near-circular voids, and repeat with doubled $N$ for others.
- To measure a steady drift, wait several times $t_0/12$. To leading order a remaining $a_2$ adds $\chi a_2$ to the speed. This is the $m=1$ part of the current terms, $-2\chi g_1\cos\theta$ with $g_1=-\tfrac12a_2$ (constant area makes $a_0$ second order), and a normal velocity proportional to $\cos\theta$ is a translation. At $t=0.1$ this is $1.92\times0.0644=0.12$, as in the table.
- Stop when parts of the contour approach each other: splitting and merging lie outside these equations.

The remaining values are in the numerical output.

## Calculated quantities

```
temperature 573 K, kT 0.04938 eV
current density 3.0 MA/cm2, resistivity 4.0 uohm cm
far field 12.00 V/cm, effective charge -5.0 e
void radius 200 nm, line width 3000 nm
film thickness 300 nm
atomic volume 0.0118 nm3, layer thickness 0.2277 nm
surface energy 1.70 J/m2 = 10.611 eV/nm2
D0 0.10 cm2/s, barrier 0.90 eV, D_s 1.214e-09 cm2/s
chi 1.9169, time unit 6.343 h
analytic circle drift 0.03358 nm/s = 120.88 nm/h
ellipse potential error N=64 2.46e-03, N=128 6.15e-04
ellipse initial drift: integral 4.2666, scheme 4.2665
polygon N=16: speed 3.811616, deficit from 2chi 5.766e-03
polygon N=32: speed 3.827725, deficit from 2chi 1.565e-03
polygon N=64: speed 3.832193, deficit from 2chi 3.990e-04
2 chi = 3.833723
no current, step 0.001: perimeter 7.4143 -> 7.0421
no current, step 0.1: perimeter 7.4143 -> 6.2259
no current, step 1: perimeter 7.4143 -> 6.0713
explicit step limit 1.161e-05 (N=64)
sawtooth factor at 0.9 limit 2.6e-06, at 1.1 8.7e+04
mode test: chi 6.0, time 0.050, start a2 = 1
modes 2,3,4 evolved: 0.5496 0.1503 0.0305
modes 2,3,4 linear:  0.5488 0.1491 0.0300
slowest modal rate at chi 50: -12.0000
example: N=64, step 0.002, end time 1.0, aspect 1.50
t=0.002: speed 4.24768, aspect 1.4847, perimeter 6.4637
t=0.050: speed 4.04056, aspect 1.2604, perimeter 6.3441
t=0.100: speed 3.95112, aspect 1.1377, perimeter 6.3004
t=0.200: speed 3.86971, aspect 1.0402, perimeter 6.2822
t=1.000: speed 3.83232, aspect 1.0000, perimeter 6.2803
largest relative area change, midpoint normals 4.2e-14
final relative area change, frozen normals -4.12e-04
final drift 120.83 nm/h, ratio to analytic 0.99963
travel to t=0.1, steps 4e-3 2e-3 1e-3: 0.405468 0.405576 0.405630
ratio of successive differences 1.986
side walls: drift factor 1.01483, dipole formula 1.01484
oxide below line 1.0 um, conductivity 1.2 W/(m K)
Joule heating 9.0 K, raises D_s by 33 %
facet barrier spread 0.05 eV: D_s factor 2.75
interface barrier 1.00 eV, flux fully blocked:
  area growth per radius travelled 21 %
stress 100 MPa, modulus 120 GPa: elastic/surface energy 0.0098
electron mean free path 20 nm, over radius 0.10
longest wall ripple over pinching wavelength 0.477
```
